# Simulating exciton hopping and the nonmonotonic Stokes shift in quantum wells

## Two sites and a way out

Consider two localised sites, \(i\) and \(j\), of almost equal energy, with \(i\) slightly lower. An exciton on either site can radiate, hop to the other, or leave for deeper sites from which it does not return to the pair. Measure rates in units of the radiative rate. Let \(\kappa_i=1+k_i\) be the rate of radiating or leaving from \(i\), and let \(U_i\) be the mean energy at which an exciton on \(i\) finally radiates if the pair is unlinked. The downward link \(j\to i\) has rate \(w\). The upward link has rate \(xw\), with \(x=0\) at zero temperature and \(0<x\le1\) when warm.

With both links open, the mean final energies \(V_i,V_j\) are averages over the next event:
\[
(\kappa_i+xw)V_i=\kappa_iU_i+xwV_j,\qquad
(\kappa_j+w)V_j=\kappa_jU_j+wV_i .
\]
With \(D=V_j-V_i\), these read \(V_i=U_i+xwD/\kappa_i\) and \(V_j=U_j-wD/\kappa_j\). Subtraction gives
\[
D=\frac{\kappa_i\kappa_j\,(U_j-U_i)}{\kappa_i\kappa_j+w\kappa_i+xw\kappa_j}.
\]
Now compare with \(x=0\), where \(V_i=U_i\). Warming changes \(V_i\) by \(xwD/\kappa_i\). The second balance shows that \(V_j\) then changes by \(w/(\kappa_j+w)\) times that amount. If each site is fed with probability \(I\), the mean emission energy changes by
\[
I\,\frac{xwD}{\kappa_i}\,\frac{\kappa_j+2w}{\kappa_j+w}=G_{ij}(U_j-U_i),
\]
\[
G_{ij}=\frac{Ixw\,\kappa_j(\kappa_j+2w)}{(\kappa_j+w)(\kappa_i\kappa_j+w\kappa_i+xw\kappa_j)} .
\]

In a random film either member may be the lower one. Averaging over the two assignments gives \(\tfrac12(G_{ij}-G_{ji})(U_j-U_i)\). Suppose \(\kappa_j>\kappa_i\). The factor \(\kappa(\kappa+2w)/(\kappa+w)=\kappa+w-w^2/(\kappa+w)\) increases with \(\kappa\), which favours \(G_{ij}\). The remaining denominator of \(G_{ij}\) exceeds that of \(G_{ji}\) by \(w(1-x)(\kappa_i-\kappa_j)\le0\), which favours \(G_{ij}\) too. Hence \(G_{ij}>G_{ji}\), and the average is a redshift if the site with the faster exit also leads to the lower final energy.

That condition holds, for example, if both sites drain to one sink at depth \(\Delta\) below them: \(U=-\Delta k/(1+k)\) falls as \(k\) rises. In 300 random draws of the exit rates, link rate and \(x\) for this case, direct solution reproduced the formula, and each averaged change was negative, with a mean of \(-0.020\,\Delta\). Warming lets an exciton climb out of a slow site and find a better way down. In a large network this gain competes with ordinary thermal population of higher levels.

## Model and conventions

Sites are placed independently and uniformly in a periodic square, with areal density \(n\). Their energies \(E_i\) are Gaussian with mean zero and standard deviation \(s\). The Miller-Abrahams rate from \(i\) to \(j\) is
\[
W_{ij}=\nu_0\,e^{-2r_{ij}/a}\,e^{-\epsilon_{ij}/kT},\qquad
\epsilon_{ij}=\max(E_j-E_i,0),
\]
with \(W_{ii}=0\). Distances use the nearest periodic image. Since \(\epsilon_{ij}-\epsilon_{ji}=E_j-E_i\), the rates satisfy detailed balance, \(W_{ij}/W_{ji}=e^{-(E_j-E_i)/kT}\).

Each site radiates at rate \(1/\tau\). All sites absorb equally, so an exciton starts on each of the \(N\) sites with probability \(1/N\). Excitons are dilute and do not interact, dissociate or decay without light. Let \(p_i\) be the probability that the photon leaves from site \(i\). The Stokes shift used here is a difference of first moments,
\[
S(T)=\frac1N\sum_iE_i-\sum_ip_iE_i ,
\]
which need not equal the distance between spectral peaks. A common temperature shift of the band gap cancels in \(S\).

## Monte Carlo scheme

Let \(K_i=\sum_jW_{ij}\). Radiation and the hops are competing exponential processes, so each comes next with a probability equal to its share of the total rate:
\[
b_i=\frac1{1+\tau K_i},\qquad Q_{ij}=\frac{\tau W_{ij}}{1+\tau K_i}.
\]
The waiting time is exponential with mean \(\tau/(1+\tau K_i)\). Because the radiative rate is the same on every site, the survival probability is \(e^{-t/\tau}\) whatever the path, and the mean age at emission must be \(\tau\).

The weakness of this scheme is flicker. Two close sites of similar energy exchange an exciton many times before anything else happens. Hop doubling replaces these many draws by a few draws and some matrix products. Call a hop or a radiation an event. Let \(Q_m\) hold the probabilities of being alive on \(j\) after \(m\) events, and \(B_m\) those of having radiated from \(j\) within \(m\) events, for a start on \(i\). Initially \(Q_1=Q\) and \(B_1=\mathrm{diag}(b_i)\). Emission within \(2m\) events happens either in the first \(m\) or, after survival, in the next \(m\):
\[
B_{2m}=B_m+Q_mB_m,\qquad Q_{2m}=Q_mQ_m .
\]
If the rows of \([Q_m\,|\,B_m]\) sum to one, so do the new rows: the added terms are \(Q_m(Q_m+B_m)\), whose row sums are those of \(Q_m\). Sampling these rows leaves the distribution of emission sites unchanged. It discards hop counts and ages, which need the one-event version.

```
for each random sample:
  draw positions and energies
  for each temperature:
    W = Miller-Abrahams rates, diagonal zero
    Q = tau*W / (1 + tau*K)   (row by row)
    B = diag(1 / (1 + tau*K))
    repeat d times:
      B = B + Q B
      Q = Q Q
    C = cumulative sums of rows of [Q | B]
    for each exciton:
      i = random site
      repeat:
        draw a column c from row i of C
        if c <= N: i = c
        else: record emission at c-N; stop
```

## The limit of infinitely many excitons

The mean populations obey
\[
\frac{dn_i}{dt}=-\frac{n_i}{\tau}-K_in_i+\sum_jW_{ji}n_j,\qquad n_i(0)=\frac1N .
\]
Integrate from zero to infinity, where \(n_i\) vanishes, and use \(p_i=\tau^{-1}\int_0^\infty n_i\,dt\). The left side becomes \(-1/N\), so
\[
(1+\tau K_i)p_i-\tau\sum_jW_{ji}p_j=\frac1N,\qquad\text{or}\quad Ap=g .
\]
One linear solution replaces all the walkers for that sample. An exciton spends the mean time \(\tau p_i\) on site \(i\), so its mean number of hops is \(\tau\sum_ip_iK_i\). Rates enter solely as \(\tau W_{ij}\); the emission statistics therefore depend on \(\nu_0\) and \(\tau\) through their product.

The system is well behaved. Column \(i\) of \(A\) holds \(1+\tau K_i\) on the diagonal and \(-\tau W_{ij}\) elsewhere, so it sums to one. Also \(A=(1-Q^{\mathsf T})\,\mathrm{diag}(1+\tau K_i)\), and the series \(\sum_m(Q^{\mathsf T})^m\) converges because the rows of \(Q\) sum to less than one. Hence \(A^{-1}\) exists and has no negative element. Its columns also sum to one, so its 1-norm is one, and the condition number in that norm is
\[
\|A\|_1=\max_i(1+2\tau K_i).
\]
Double precision suffices as long as this number is far below \(10^{16}\).

## Limits that fix expectations

**High temperature.** As \(T\to\infty\), \(W_{ij}=W_{ji}\). Then \(p_i=1/N\) solves the equations, because the hopping terms cancel, and \(S=0\).

**Long lifetime.** As \(\tau\to\infty\) in a connected sample at \(T>0\), the hopping terms must balance among themselves. Detailed balance gives \(p_i\propto e^{-E_i/kT}\). For many sites the weight is
\[
e^{-E^2/2s^2-E/kT}\propto e^{-(E+s^2/kT)^2/2s^2},
\]
a Gaussian of unchanged width centred at \(-s^2/kT\). Thus \(S=s^2/kT\), which falls steadily on warming.

**Weak hopping.** If \(\tau K_i\ll1\), first order in \(\tau W\) gives \(p_i\simeq N^{-1}(1-\tau K_i+\tau\sum_jW_{ji})\). Inserting this in \(S\) and relabelling the second sum yields
\[
S\simeq\frac{\tau}{N}\sum_{ij}W_{ij}(E_i-E_j)
=\frac{\tau\nu_0}{N}\sum_{\text{pairs}}e^{-2r/a}\,\delta\,(1-e^{-\delta/kT}),
\]
where \(\delta\ge0\) is the energy difference within the pair. This also falls with temperature. At this order an exciton makes at most one hop, so it cannot climb and then descend further. A maximum of \(S\) therefore needs sequences of hops, but a lifetime too short for equilibrium. It is not a property of the rates for all parameters.

## Which hops cause the rise

Let \(V_i\) be the mean final energy of an exciton now on site \(i\). Averaging over its next event gives
\[
(1+\tau K_i)V_i-\tau\sum_jW_{ij}V_j=E_i,\qquad\text{or}\quad A^{\mathsf T}V=E .
\]
Denote zero temperature by the index 0. Since \(A_Tp_T=g=A_0p_0\),
\[
p_T-p_0=A_T^{-1}(A_0-A_T)p_0 .
\]
Multiply from the left by \(E^{\mathsf T}\) and use \(E^{\mathsf T}A_T^{-1}=V_T^{\mathsf T}\). With \(\Delta W=W(T)-W(0)\), the diagonal part of \(A_0-A_T\) is \(-\tau\sum_j\Delta W_{ij}\) and the off-diagonal part is \(+\tau\Delta W_{ij}\), taking \(i\) to \(j\). The emission energy thus changes by \(\tau\sum p_i(0)\Delta W_{ij}(V_j-V_i)\). The Stokes shift has the opposite sign:
\[
S(T)-S(0)=\tau\sum_{ij}p_i(0)\,\Delta W_{ij}\,[V_i(T)-V_j(T)] .
\]

Downward rates do not depend on temperature in this model, so \(\Delta W_{ij}\) is nonzero for upward hops alone. A term is positive if the higher site leads to a lower final energy; call the sum of these terms escape. The negative terms are heating. This division refers to cold populations and warm final energies; another choice of reference would divide the same total differently.

Applied to two neighbouring temperatures, the identity becomes
\[
\frac{dS}{dT}=\tau\sum_{ij}p_iW_{ij}\frac{\epsilon_{ij}}{kT^2}(V_i-V_j),
\]
with all quantities taken at \(T\). One factorisation of \(A\) serves both \(p\) and \(V\), so the slope costs little extra. Central differences with a step of 0.02 K, on one sample at 20 K and 150 K, agreed with it within a relative \(10^{-3}\) plus \(10^{-6}\) meV/K.

## Worked example

The parameters are rough typical values for a dilute-nitride GaInNAs well: \(s=10\) meV, \(n=10^{12}\) cm\(^{-2}\), \(a=4\) nm, \(\nu_0=10^{13}\) s\(^{-1}\) and \(\tau=5\) ns. Then \(\nu_0\tau=5\times10^4\). A downward hop has rate \(1/\tau\) at the distance
\[
r=\frac a2\ln(\nu_0\tau)=2\ \text{nm}\times10.82=21.6\ \text{nm}.
\]
A sample of \(N=500\) sites has side \(\sqrt{500/0.01\ \text{nm}^{-2}}=224\) nm, about ten times this reach. Twenty samples were solved, and the full table is in the numerical output.

At 0 K the shift is \(18.4\pm0.2\) meV. It grows to \(18.9\) meV at 10 K and \(19.2\) meV at 20 K. The ensemble slope, interpolated linearly between 20 K and 30 K, vanishes near 28 K, where \(kT=0.24\,s\) and \(S=19.4\pm0.2\) meV. Errors are standard errors over samples. The rise is small, but each sample can be compared with itself, which removes most of the scatter between samples: the paired rise is \(0.98\pm0.10\) meV, or 5% of the cold shift. Twenty samples do not fix these numbers firmly: a separate set of sixty put the maximum near 30 K and the rise from 0 K to 28 K at \(1.3\pm0.1\) meV, or 7% of its cold shift. From the maximum to 300 K the shift falls by 15.5 meV.

The two contributions show the competition. At 20 K escape adds 1.77 meV and heating removes 0.92 meV:
\[
1.77-0.92=0.85\ \text{meV},
\]
which is the change from 18.39 to 19.23 meV within rounding. At 50 K they are 4.47 and 4.97 meV, and \(S\) has dropped below its cold value. At 300 K heating dominates, 16.3 against 1.7 meV.

Equilibrium is approached at the warm end: \(s^2/kT=3.87\) meV at 300 K, and the ensemble gives \(3.87\pm0.05\) meV. Near 28 K the same expression gives 42 meV, more than twice the calculated shift. A level 4.2 widths below the centre is unlikely to occur in a box of 500 sites at all, and the Boltzmann average over such boxes gives a shift of only about 28 meV. The lifetime prevents even this relaxation.

The emission width is 5.3 meV at 0 K and 10.0 meV at 300 K. The latter is the site width, as the equilibrium Gaussian requires.

A maximum of \(S\) does not guarantee an S-shaped line position. Add a rough gap shrinkage \(\alpha T^2/(T+\beta)\) with \(\alpha=0.5\) meV/K and \(\beta=200\) K. Between 50 K and 60 K the falling Stokes shift moves the line up by \(17.89-16.46=1.43\) meV, while the gap moves it down by \(6.92-5.00=1.92\) meV. The line still moves to the red, by 0.49 meV. At the tabulated temperatures its displacement is monotonic. A gap that shrank by less than 1.43 meV over this interval, with the other parameters fixed, would give a blueshift there. The sign therefore depends on the gap formula. The single-oscillator form \(2a_B/(e^{\Theta/T}-1)\), with rough GaAs values \(a_B=57\) meV and \(\Theta=240\) K, shrinks by only 1.18 meV between 50 K and 60 K, and the line then moves to the blue by about 0.26 meV. Nitrogen also weakens the temperature dependence of the gap. The monotonic displacement belongs to the assumed \(\alpha\) and \(\beta\) and is not a prediction for a real well.

## Checks, cost and numerical failure

One-event Monte Carlo was compared with the linear equations at 60 K, with the lifetime reduced to 20 ps so that flicker stayed affordable. For 20,000 excitons the mean emission energy was \(-8.94\pm0.06\) meV against \(-8.90\), the hop number \(16.1\pm0.2\) against 16.2, and the age \(1.003\pm0.007\) lifetimes against one.

At the full lifetime, ten doublings make one draw cover up to 1024 events. For the first sample near 28 K this gave \(S=18.66\pm0.03\) meV, against 18.65 from the equations. At 300 K it gave \(3.93\pm0.07\) against 3.87. The equations put the mean hop number at 936 and 9306 in these two cases. At 0 K it is 2.6, and doubling is unnecessary.

For a dense matrix, building the rates costs \(N^2\) exponentials and the factorisation about \(2N^3/3\) operations. Each doubling needs two matrix products, about \(4N^3\) operations. For \(N=500\) these counts are \(8\times10^7\) and \(5\times10^8\). If the spectrum and the mean shift are all that is wanted, the linear solution is cheaper than hop doubling; one-event Monte Carlo is useful for histories, and either form serves as a check. Storage grows as \(N^2\).

Several details can spoil an implementation:

- At \(T=0\), set upward rates to zero by comparing energies; do not divide by \(kT\).
- Repeated squaring can create subnormal numbers, which are slow on many processors. Elements of \(Q_m\) below \(10^{-30}\) can be set to zero.
- Rounding may leave the last cumulative sum slightly off one. Divide each row by that last value before drawing.
- More excitons in one sample do not reduce the scatter between samples. The error of an ensemble mean must come from independent samples, and temperatures should be compared on the same samples.
- A small box lacks rare deep sites. Eight boxes of 1200 sites gave \(19.7\pm0.2\) meV at the temperature of the maximum, compatible with \(19.4\pm0.2\) meV. The difference of 0.3 meV can be scatter between samples. In 24 boxes of 1200 sites the paired rise from 0 K to 28 K was \(1.16\pm0.08\) meV. The rise therefore survives in the larger box, but its size is known only to a few tenths of a meV.

## What a real well changes

In GaInNAs wells, alloy disorder localises excitons at low temperature, and a site width of order 10 meV is a reasonable scale. The density, decay length and attempt rate are effective parameters, and the lifetime varies with material quality. The calculated maximum near 28 K belongs to this parameter set and is not a measured value.

Nonradiative loss is a serious omission. If its rate is the same on all sites, it replaces \(\tau\) by a shorter total lifetime in the equations for \(p\). Since \(\nu_0\tau\) is what matters, the sensitivity follows from changing \(\nu_0\) with temperature and all else fixed. A loss as fast as radiation halves the product, which lowers \(S\) near 28 K by about 0.9 meV; doubling the product raises \(S\) by 0.8 meV. Both changes are comparable with the thermal rise. Loss at particular defects would need site-dependent rates, and the simple age distribution would then fail.

Dissociation limits the warm end. Let \(x\) now be the dissociated fraction at pair density \(n_p\). In nondegenerate equilibrium,
\[
\frac{x^2n_p}{1-x}=\frac{N_eN_h\,e^{-E_b/kT}}{n\,e^{s^2/2(kT)^2}},\qquad
N_{e,h}=\frac{m_{e,h}kT}{2\pi\hbar^2}.
\]
Here \(N_{e,h}\) are the band state densities per spin, the denominator is the Boltzmann sum over sites, and the four spin states of a pair cancel. The free-exciton edge is placed at the centre of the site energies. With rough masses of 0.07 and 0.20 electron masses, \(E_b=9\) meV and \(n_p=3\times10^9\) cm\(^{-2}\), the fraction is 0.2% near 28 K and 99% at 300 K. The cold figure is only formal and too low. The deep levels that dominate the site sum would have to hold more than one exciton each, and excitons do not reach them within their lifetime. Allowing one exciton per site already raises the figure to 0.5%. At 300 K, free-exciton states, which the sum leaves out, lower the fraction to about 97%. The 300 K shift is thus a check of the hopping model, not a prediction for a real well.

At the same pair density, the mean site filling near 28 K, weighted by the time excitons spend on each site, is about 5%. Blocking by occupied sites is neglected here and grows with excitation. Its effect on \(S\) has not been calculated, and it need not be small beside a thermal rise of only 5 to 7%.

The Miller-Abrahams form also omits stimulated phonon emission, a factor \(1/(1-e^{-\delta/kT})\) for a downward step \(\delta\). This is 1.015 for a 10 meV step near 28 K, but it becomes large for \(\delta\ll kT\), where the energy dependence of the phonon coupling must be included too. Applied alone to both hop directions, the factor raises \(S\) near 28 K by about 0.6 meV, which is not small beside the thermal rise.

Finally, 40% of the sites have a neighbour closer than \(a\), in agreement with \(1-e^{-\pi na^2}=0.40\) for random placement. Such states overlap strongly and may share an exciton coherently, which incoherent hopping does not describe. The effect on \(S\) has not been sized. A more faithful model would first diagonalise these close groups and then let excitons hop between the resulting states.

## Computed values

```
site energy width 10.0 meV, decay length 4.0 nm
site density 1.00e+12 cm^-2, density*length^2 0.160
attempt rate 1.0e+13 s^-1, lifetime 5.0 ns, product 5.0e+04
reach of one hop within a lifetime 21.64 nm
samples 20, sites in each 500
pair test: mean energy change -0.0196 of the sink depth
one-hop MC, 60 K, 20 ps: emission energy (meV) -8.940 +- 0.059, equations -8.899
one-hop MC, 60 K, 20 ps: hops per exciton 16.122 +- 0.184, equations 16.150
one-hop MC, 60 K, 20 ps: age at emission (lifetimes) 1.003 +- 0.007, equations 1.000
rough gap shrinkage parameters 0.50 meV/K and 200 K
T(K)  S(meV)  error  width  escape  heating  line displacement (all meV)
   0  18.390  0.182  5.301   0.000   0.000   -0.000
   5  18.651  0.172  5.208   0.402   0.141   -0.322
  10  18.871  0.164  5.145   0.789   0.308   -0.719
  20  19.233  0.160  5.239   1.765   0.922   -1.751
  30  19.367  0.187  5.746   2.984   2.008   -2.933
  40  18.944  0.233  6.576   4.013   3.459   -3.887
  50  17.894  0.272  7.452   4.474   4.971   -4.504
  60  16.456  0.282  8.182   4.370   6.304   -4.989
  70  14.937  0.265  8.712   3.982   7.435   -5.621
  80  13.519  0.238  9.074   3.546   8.417   -6.558
 100  11.191  0.183  9.486   2.836  10.035   -9.468
 120   9.470  0.144  9.688   2.378  11.298  -13.580
 150   7.657  0.108  9.834   1.998  12.731  -21.410
 200   5.783  0.077  9.933   1.752  14.359  -37.393
 300   3.872  0.050  9.992   1.742  16.260  -75.482
maximum at 27.5 K, kT/width 0.237
shift at maximum 19.374 +- 0.177 meV
rise above 0 K 0.984 +- 0.098 meV (paired samples)
fall from maximum to 300 K 15.502 +- 0.155 meV
equilibrium shift: at maximum 42.268, at 300 K 3.868 meV
MC sample 1, 0.0 K: shift 17.936 +- 0.032, equations 17.945 meV, hops 2.6
MC sample 1, 27.5 K: shift 18.662 +- 0.034, equations 18.650 meV, hops 935.8
MC sample 1, 300.0 K: shift 3.932 +- 0.069, equations 3.871 meV, hops 9306.2
boxes of 1200 sites at maximum: 19.718 +- 0.168 meV
attempt rate doubled: shift at 27.5 K changes by 0.835 meV
stimulated phonon factor for a step of 10 meV at maximum 1.015
share of sites with a neighbour nearer than the decay length 0.396
pair density 3.0e+09 cm^-2: mean site filling met at maximum 0.048
rough masses 0.07, 0.20 m0; exciton binding 9.0 meV
dissociated share in equilibrium at 27.5 K: 0.002
dissociated share in equilibrium at 300.0 K: 0.989
```
